**Perturbative s admixture in Cu⁺ and Ag⁺**

For a coupling $V$ much smaller than the d-to-s gap $\Delta$, the s weight of the occupied $d_{z^2}$ orbital is $(V/\Delta)^2$. With equal $V$ and gaps of 2.7 eV (Cu⁺) and 4.9 eV (Ag⁺), the copper-to-silver weight ratio is 3.29. The program asserts that diagonalizing the two-level matrix reproduces the weak-coupling amplitude, weight and energy shift, the next-order term, and the approach of the ratio to 1 at very large $V$. Quadrature over the sphere asserts that point charges in linear coordination couple s to $d_{z^2}$, while regular octahedral and tetrahedral arrangements couple s to none of the five d functions. A two-electron Hamiltonian asserts that the singlet promotion energy, rather than the triplet one, sets the s population at weak coupling. At $V=0.5$ eV the output shows s weights of 3.11 % and 1.01 %, a ratio of 3.08. It also shows how the ratio changes with singlet gaps, a larger silver coupling, or a common shift of both gaps.

## Program and output

```python
# Result under test: for an occupied d_z2 orbital coupled by V to an empty
# s orbital lying higher by gap, the s weight per electron is (V/gap)^2 when
# V << gap. For equal V the Cu+/Ag+ weight ratio is (gap_ag/gap_cu)^2,
# about 3.3 for gaps of 2.7 eV and 4.9 eV.
# Symbols: V = coupling (eV), gap = d-to-s promotion energy (eV),
# weight = squared s amplitude in the normalized, mostly-d state.
import numpy as np
from scipy import constants
from scipy.optimize import brentq

gap_cu, gap_ag = 2.7, 4.9            # given promotion energies, eV
coupling = 0.5                       # round model parameter, eV
singlet_cu, singlet_ag = 3.3, 5.7    # rough singlet d9s energies, eV
temperature = 300.0                  # K


def mixed_state(V, gap):
    """Lower eigenvalue, d amplitude (made positive) and s amplitude."""
    energies, vectors = np.linalg.eigh(np.array([[0.0, V], [V, gap]]))
    state = vectors[:, 0] * np.sign(vectors[0, 0])
    return energies[0], state[0], state[1]


def s_weight(V, gap):
    return mixed_state(V, gap)[2] ** 2


def diagonalized_ratio(V_cu, V_ag, g_cu=gap_cu, g_ag=gap_ag):
    return s_weight(V_cu, g_cu) / s_weight(V_ag, g_ag)


# --- Weak-coupling formulas against diagonalization ---
ratio_pert = (gap_ag / gap_cu) ** 2
weak = 0.01
for gap in (gap_cu, gap_ag):
    energy, d_amp, s_amp = mixed_state(weak, gap)
    assert abs(s_amp / (-weak / gap) - 1) < 1e-4
    assert abs(s_amp**2 / (weak / gap) ** 2 - 1) < 1e-4
    assert abs(energy / (-weak**2 / gap) - 1) < 1e-4
assert abs(diagonalized_ratio(weak, weak) / ratio_pert - 1) < 1e-4

# --- Closed form, next-order term, and fall of the ratio with V ---
for V in (0.1, 0.5, 2.0):
    for gap in (gap_cu, gap_ag):
        closed = 0.5 * (1 - gap / np.sqrt(gap**2 + 4 * V**2))
        assert abs(s_weight(V, gap) - closed) < 1e-12
x = 0.02
next_order = (s_weight(x, 1.0) - x**2) / x**4
assert abs(next_order + 3) < 0.02    # remaining term is of order 10 x^2
scan = [diagonalized_ratio(V, V) for V in (0.05, 0.2, 0.5, 1, 2, 5, 20)]
assert np.all(np.diff(scan) < 0) and scan[0] < ratio_pert
assert abs(diagonalized_ratio(1e4, 1e4) - 1) < 1e-3

# --- Which surroundings couple s to d: quadrature over the sphere ---
nodes, node_weights = np.polynomial.legendre.leggauss(60)
phi = 2 * np.pi * np.arange(64) / 64
cos_t, ph = np.meshgrid(nodes, phi, indexing="ij")
area = node_weights[:, None] * np.full_like(ph, 2 * np.pi / 64)
sin_t = np.sqrt(1 - cos_t**2)
nx, ny, nz = sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t
s_function = np.full_like(nx, np.sqrt(1 / (4 * np.pi)))
c15 = np.sqrt(15 / (4 * np.pi))
d_functions = [np.sqrt(5 / (16 * np.pi)) * (3 * nz**2 - 1),
               c15 * nx * nz, c15 * ny * nz, c15 * nx * ny,
               0.5 * c15 * (nx**2 - ny**2)]
for d_function in d_functions:
    assert abs(np.sum(area * d_function**2) - 1) < 1e-12
radius_ratio = 0.5                   # electron radius / ligand distance


def ligand_couplings(directions):
    """s-d angular elements, unit: repulsion of one ligand at distance R."""
    potential = np.zeros_like(nx)
    for ux, uy, uz in directions:
        potential += 1 / np.sqrt((radius_ratio * nx - ux) ** 2
                                 + (radius_ratio * ny - uy) ** 2
                                 + (radius_ratio * nz - uz) ** 2)
    return np.array([np.sum(area * s_function * potential * d)
                     for d in d_functions])


linear = ligand_couplings([(0, 0, 1), (0, 0, -1)])
octahedral = ligand_couplings([(1, 0, 0), (-1, 0, 0), (0, 1, 0),
                               (0, -1, 0), (0, 0, 1), (0, 0, -1)])
tetrahedral = ligand_couplings(np.array(
    [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]) / np.sqrt(3))
assert abs(linear[0] - 2 * radius_ratio**2 / np.sqrt(5)) < 1e-10
assert np.max(np.abs(linear[1:])) < 1e-10
assert np.max(np.abs(octahedral)) < 1e-10
assert np.max(np.abs(tetrahedral)) < 1e-10

# --- Density change for positive V and equal radial amplitudes ---
energy_cu, d_cu, s_cu = mixed_state(coupling, gap_cu)
energy_ag, d_ag, s_ag = mixed_state(coupling, gap_ag)
y_s = np.sqrt(1 / (4 * np.pi))
y_axis = np.sqrt(5 / (4 * np.pi))
y_plane = -0.5 * y_axis
density_axis = (d_cu * y_axis + s_cu * y_s) ** 2 / y_axis**2
density_plane = (d_cu * y_plane + s_cu * y_s) ** 2 / y_plane**2
assert density_axis < 1 < density_plane


# --- Two electrons with split singlet and triplet d-s terms ---
def pair_s_population(V, triplet_gap, singlet_gap):
    one = np.array([[0.0, V], [V, triplet_gap]])
    unit = np.eye(2)
    symmetric = np.array([0, 1, 1, 0]) / np.sqrt(2)
    hamiltonian = (np.kron(one, unit) + np.kron(unit, one)
                   + (singlet_gap - triplet_gap)
                   * np.outer(symmetric, symmetric))
    ground = np.linalg.eigh(hamiltonian)[1][:, 0]
    s_count = np.array([0, 1, 1, 2])
    return np.sum(s_count * ground**2)


for triplet, singlet in ((gap_cu, singlet_cu), (gap_ag, singlet_ag)):
    population = pair_s_population(weak, triplet, singlet)
    assert abs(population / (2 * (weak / singlet) ** 2) - 1) < 1e-3
    assert abs(population / (2 * (weak / triplet) ** 2) - 1) > 0.2
ratio_singlet = (singlet_ag / singlet_cu) ** 2
pair_cu = pair_s_population(coupling, gap_cu, singlet_cu)
pair_ag = pair_s_population(coupling, gap_ag, singlet_ag)

# --- Sizes of neglected effects and range of validity ---
ratio_full = diagonalized_ratio(coupling, coupling)
V_at_three = brentq(lambda V: diagonalized_ratio(V, V) - 3, 0.1, 2.0)
break_even = gap_ag / gap_cu
assert abs(diagonalized_ratio(coupling, break_even * coupling) - 1) < 1e-10
ratio_strong_ag = diagonalized_ratio(coupling, 1.2 * coupling)
ratio_up = diagonalized_ratio(coupling, coupling, gap_cu + 1, gap_ag + 1)
ratio_down = diagonalized_ratio(coupling, coupling, gap_cu - 1, gap_ag - 1)
ratio_low = ((gap_ag - 0.05) / (gap_cu + 0.05)) ** 2
ratio_high = ((gap_ag + 0.05) / (gap_cu - 0.05)) ** 2
assert 2.5 < ratio_full < 3.5 and 2.5 < ratio_singlet < 3.5
thermal_energy = constants.k * temperature / constants.e
log_thermal = -gap_cu / (thermal_energy * np.log(10))
assert log_thermal < -40

print(f"Promotion energy Cu+: {gap_cu:.1f} eV")
print(f"Promotion energy Ag+: {gap_ag:.1f} eV")
print(f"Model coupling V: {coupling:.1f} eV")
print(f"V/gap, Cu: {coupling / gap_cu:.4f}")
print(f"V/gap, Ag: {coupling / gap_ag:.4f}")
print(f"Perturbative s weight, Cu: {100 * (coupling / gap_cu)**2:.2f} %")
print(f"Perturbative s weight, Ag: {100 * (coupling / gap_ag)**2:.2f} %")
print(f"Perturbative weight ratio Cu/Ag: {ratio_pert:.2f}")
print(f"Amplitude ratio and energy-shift ratio Cu/Ag: {break_even:.2f}")
print(f"Weight ratio, range from rounding of gaps: "
      f"{ratio_low:.2f} to {ratio_high:.2f}")
print(f"Perturbative energy shift, Cu: {-coupling**2 / gap_cu:.4f} eV")
print(f"Perturbative energy shift, Ag: {-coupling**2 / gap_ag:.4f} eV")
print(f"Diagonalized energy shift, Cu: {energy_cu:.4f} eV")
print(f"Diagonalized energy shift, Ag: {energy_ag:.4f} eV")
print(f"Diagonalized s amplitude, Cu: {s_cu:.4f}")
print(f"Diagonalized s amplitude, Ag: {s_ag:.4f}")
print(f"Diagonalized s weight, Cu: {100 * s_cu**2:.2f} %")
print(f"Diagonalized s weight, Ag: {100 * s_ag**2:.2f} %")
print(f"Diagonalized weight ratio Cu/Ag: {ratio_full:.2f}")
print(f"Coupling at which diagonalized ratio is 3: {V_at_three:.2f} eV")
print(f"Electron radius / ligand distance in symmetry test: "
      f"{radius_ratio:.1f}")
print(f"s-d_z2 angular element, linear ligands: {linear[0]:.4f} "
      "(unit: one-ligand repulsion at R)")
print(f"Largest s-d element, octahedral: {np.max(np.abs(octahedral)):.0e}")
print(f"Largest s-d element, tetrahedral: {np.max(np.abs(tetrahedral)):.0e}")
print(f"Cu density on axis / pure d_z2: {density_axis:.2f}")
print(f"Cu density in plane / pure d_z2: {density_plane:.2f}")
print(f"Rough singlet energy Cu+: {singlet_cu:.1f} eV")
print(f"Rough singlet energy Ag+: {singlet_ag:.1f} eV")
print(f"Perturbative ratio with singlet gaps: {ratio_singlet:.1f}")
print(f"Pair s population, singlet model, Cu: {pair_cu:.3f} electrons")
print(f"Pair s population, singlet model, Ag: {pair_ag:.3f} electrons")
print(f"Diagonalized pair ratio, singlet model: {pair_cu / pair_ag:.1f}")
print(f"Diagonalized ratio, Ag coupling 20 % larger: {ratio_strong_ag:.2f}")
print(f"Diagonalized ratio, both gaps +1 eV: {ratio_up:.2f}")
print(f"Diagonalized ratio, both gaps -1 eV: {ratio_down:.2f}")
print(f"V_Ag/V_Cu that makes the weights equal: {break_even:.2f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal_energy:.4f} eV")
print(f"log10 of Boltzmann factor for Cu+ promotion: {log_thermal:.0f}")
print("finished without a failed check")
```

It prints:

```
Promotion energy Cu+: 2.7 eV
Promotion energy Ag+: 4.9 eV
Model coupling V: 0.5 eV
V/gap, Cu: 0.1852
V/gap, Ag: 0.1020
Perturbative s weight, Cu: 3.43 %
Perturbative s weight, Ag: 1.04 %
Perturbative weight ratio Cu/Ag: 3.29
Amplitude ratio and energy-shift ratio Cu/Ag: 1.81
Weight ratio, range from rounding of gaps: 3.11 to 3.49
Perturbative energy shift, Cu: -0.0926 eV
Perturbative energy shift, Ag: -0.0510 eV
Diagonalized energy shift, Cu: -0.0896 eV
Diagonalized energy shift, Ag: -0.0505 eV
Diagonalized s amplitude, Cu: -0.1764
Diagonalized s amplitude, Ag: -0.1005
Diagonalized s weight, Cu: 3.11 %
Diagonalized s weight, Ag: 1.01 %
Diagonalized weight ratio Cu/Ag: 3.08
Coupling at which diagonalized ratio is 3: 0.60 eV
Electron radius / ligand distance in symmetry test: 0.5
s-d_z2 angular element, linear ligands: 0.2236 (unit: one-ligand repulsion at R)
Largest s-d element, octahedral: 8e-14
Largest s-d element, tetrahedral: 5e-14
Cu density on axis / pure d_z2: 0.82
Cu density in plane / pure d_z2: 1.30
Rough singlet energy Cu+: 3.3 eV
Rough singlet energy Ag+: 5.7 eV
Perturbative ratio with singlet gaps: 3.0
Pair s population, singlet model, Cu: 0.044 electrons
Pair s population, singlet model, Ag: 0.015 electrons
Diagonalized pair ratio, singlet model: 2.9
Diagonalized ratio, Ag coupling 20 % larger: 2.17
Diagonalized ratio, both gaps +1 eV: 2.46
Diagonalized ratio, both gaps -1 eV: 4.41
V_Ag/V_Cu that makes the weights equal: 1.81
Temperature: 300 K
Thermal energy kT: 0.0259 eV
log10 of Boltzmann factor for Cu+ promotion: -45
finished without a failed check
```
